**Interstitial exposure from a line source below a perfect sink**

For N interstitials released per unit length at depth d, the time-integrated excess concentration at fixed depth z tends to N d z/(πD x²) at large lateral distance x, where D is the interstitial diffusivity. The program asserts that time integration of the source-and-image solution agrees with the closed logarithmic formula, and that the fall is inverse-square at fixed depth but inverse-first-power along a slanted ray. A finite-volume solution that uses no images is compared with the formulas for a perfect sink, finite surface capture and permanent bulk loss. A time-dependent simulation with slow release gives an exposure ratio of 1.00000 with reversible traps and 0.0354 with permanent traps, for its own model parameters. Further assertions cover the error bounds, surface collection, early stopping, extended sources and the variance of intermittent boron migration. For rough silicon values near 800 °C, the output gives an excess boron spread of 4.9 nm at x = 500 nm, where the far law is about 5% too high. At that distance, a 10 nm surface capture length multiplies the exposure by 1.30. Permanent traps at 10¹⁵ cm⁻³ would multiply it by 0.49 if they never filled. That limit does not apply to these inputs: if each trap holds one interstitial, about 76% of the traps at the marker fill, and the factor is about 0.76, a value the program does not compute.

## Program and output

```python
"""Time-integrated interstitial exposure below a perfect-sink surface.

Result under test: a line source (N interstitials per length, depth d)
in the half-space z > 0 with zero excess concentration at z = 0 gives
    Phi = integral C dt = N/(4 pi D) ln([x^2+(z+d)^2]/[x^2+(z-d)^2]),
which tends to N d z/(pi D x^2) at fixed z and large lateral distance x.
D: diffusivity; L: surface capture length (C = L dC/dz at z = 0);
lam: diffusion length against permanent first-order loss.
Functions named 'reduced' return Phi*D/N, which has no dimension.
"""
import math
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.sparse import diags, kron
from scipy.sparse.linalg import spsolve
from scipy.special import k0, k1


def close(value, reference, tolerance):
    return abs(value - reference) <= tolerance * abs(reference)


def reduced_log(x, z, d):
    return math.log((x*x + (z+d)**2) / (x*x + (z-d)**2)) / (4*math.pi)


def reduced_far(x, z, d):
    return d*z / (math.pi*x*x)


def reduced_capture(x, z, d, L):
    """Exact exposure for a surface of finite capture length L."""
    def integrand(u):
        s = z + d + u*L
        return math.exp(-u) * s / (s*s + x*x)
    extra = quad(integrand, 0, np.inf, epsabs=0, epsrel=1e-9)[0]
    return reduced_log(x, z, d) + L*extra/math.pi


def reduced_loss(x, z, d, lam):
    near, far = math.hypot(x, z-d), math.hypot(x, z+d)
    return (k0(near/lam) - k0(far/lam)) / (2*math.pi)


# ---- Time integration of the source-plus-image concentration ----
N, D, d = 1.3, 0.7, 1.0


def concentration(x, z, t):
    direct = math.exp(-(x*x + (z-d)**2) / (4*D*t))
    return N/(4*math.pi*D*t) * direct * -math.expm1(-z*d/(D*t))


def time_exposure(x, z, log_end=32.0):
    def integrand(s):
        t = math.exp(s)
        return concentration(x, z, t)*t
    return quad(integrand, -12, log_end, epsabs=0, epsrel=1e-8,
                limit=500)[0]


for x, z in [(0.4, 0.6), (2.0, 3.0), (15.0, 2.0), (100.0, 2.0)]:
    assert close(time_exposure(x, z), N/D*reduced_log(x, z, d), 1e-5)
slope_depth = math.log(time_exposure(200, 2)/time_exposure(100, 2))
slope_depth /= math.log(2)
assert abs(slope_depth + 2) < 2e-3
angle = math.radians(40)
ray = [time_exposure(r*math.sin(angle), r*math.cos(angle))
       for r in (1000, 2000)]
slope_ray = math.log(ray[1]/ray[0]) / math.log(2)
assert abs(slope_ray + 1) < 2e-3
assert close(ray[1], N*d*math.cos(angle)/(math.pi*D*2000), 2e-3)

# A source without a sink has an exposure that grows as log(time).


def no_sink(end):
    return quad(lambda s: N/(4*math.pi*D)*math.exp(-9/(4*D*math.exp(s))),
                -12, math.log(end), epsabs=0, epsrel=1e-9, limit=500)[0]


assert close(no_sink(1e6)-no_sink(1e5), N*math.log(10)/(4*math.pi*D), 1e-3)

# Stopping early, after an instantaneous release.
stop = 100**2 / (8*D)
early = time_exposure(100, 2, math.log(stop))
assert close(early, N/D*reduced_far(100, 2, d)*math.exp(-2), 5e-3)

# Number collected by the surface, from the near-surface gradient.
step = 1e-3
assert close(D*time_exposure(2, step)/step, N*d/(math.pi*(4+d*d)), 1e-3)
theta = (np.arange(200)+0.5)*math.pi/200 - math.pi/2
collected = sum(D*time_exposure(3*math.tan(a), step)/step
                * 3/math.cos(a)**2 for a in theta)*math.pi/200
assert close(collected, N, 2e-3)

# Rigorous bounds on the ratio to the far-field law.
rng = np.random.default_rng(4)
for x, z, depth in rng.uniform(0.2, 10, (2000, 3)):
    ratio = reduced_log(x, z, depth)/reduced_far(x, z, depth)
    assert ratio >= 1/(1+(z*z+depth*depth)/x**2) - 1e-10
    assert ratio <= 1/(1+(z-depth)**2/x**2) + 1e-10

# ---- Finite-volume solution, which makes no use of images ----


def axis(spacing, flat_end, end, growth):
    nodes = list(np.linspace(0, flat_end, round(flat_end/spacing)+1))
    width = spacing
    while nodes[-1] < end:
        width *= growth
        nodes.append(nodes[-1]+width)
    return np.array(nodes)


def line_operators(nodes):
    h = np.diff(nodes)
    stiffness = np.zeros(len(nodes))
    mass = np.zeros(len(nodes))
    stiffness[:-1] += 1/h
    stiffness[1:] += 1/h
    mass[:-1] += h/2
    mass[1:] += h/2
    return diags([-1/h, stiffness, -1/h], [-1, 0, 1]).tocsr(), mass


def assemble(xs, zs, L=0.0, loss=0.0):
    """Half-plane x >= 0, zero outer boundary; L = 0 is a perfect sink."""
    kx, mx = line_operators(xs)
    kz, mz = line_operators(zs)
    first = 1 if L == 0 else 0
    if L > 0:
        surface = np.zeros(len(zs))
        surface[0] = 1/L
        kz = (kz + diags(surface)).tocsr()
    kx, mx = kx[:-1, :-1], mx[:-1]
    kz, mz = kz[first:-1, first:-1], mz[first:-1]
    area = np.kron(mx, mz)
    matrix = kron(kx, diags(mz)) + kron(diags(mx), kz) + loss*diags(area)
    depths = zs[first:-1]
    source = np.zeros(len(area))
    source[np.argmin(abs(depths-1.0))] = 0.5
    return matrix.tocsc(), area, source, depths


grid = axis(0.05, 3.0, 300.0, 1.05)
column = int(np.argmin(abs(grid-8)))
x_probe = grid[column]
for L, lam in [(0, None), (0.7, None), (0, 5.0)]:
    loss = 0 if lam is None else 1/lam**2
    matrix, area, source, depths = assemble(grid, grid, L, loss)
    solution = spsolve(matrix, source)
    row = int(np.argmin(abs(depths-2)))
    numerical = solution[column*len(depths)+row]
    if lam is not None:
        formula = reduced_loss(x_probe, 2, 1, lam)
    elif L > 0:
        formula = reduced_capture(x_probe, 2, 1, L)
    else:
        formula = reduced_log(x_probe, 2, 1)
    assert close(numerical, formula, 0.02), (L, lam, numerical, formula)

# Far-field factors for finite capture and for permanent loss.
assert close(reduced_capture(400, 2, 1, 0.7),
             1.7*2.7/(math.pi*400**2), 2e-3)
assert close(reduced_loss(100, 2, 1, 60),
             reduced_far(100, 2, 1)*(100/60)*k1(100/60), 3e-3)

# ---- Slow release with saturable traps, followed in time ----
small = np.linspace(0, 4, 9)
matrix, area, source, depths = assemble(small, small)
dense = matrix.toarray()
size = len(area)
probe = 4*len(depths) + int(np.argmin(abs(depths-1)))


def trapped_exposure(emission):
    def rates(t, state):
        free, bound = state[:size], state[size:2*size]
        capture = 5*free*(1-bound) - emission*bound
        release = source*math.exp(-t/5)/5
        change = (release - dense @ free)/area - capture
        return np.concatenate([change, capture, free])
    run = solve_ivp(rates, (0, 400), np.zeros(3*size), method="BDF",
                    rtol=1e-6, atol=1e-10)
    assert run.success
    return run.y[2*size+probe, -1]


without_traps = spsolve(matrix, source)[probe]
reversible_ratio = trapped_exposure(0.5)/without_traps
permanent_ratio = trapped_exposure(0.0)/without_traps
assert abs(reversible_ratio-1) < 2e-3
assert permanent_ratio < 0.5

# ---- Extended sources ----
spread = quad(lambda p: p/2*reduced_log(100, 2, p), 0, 2)[0]
assert close(spread, reduced_far(100, 2, 4/3), 2e-3)


def window_average(x, z, depth, width):
    return quad(lambda p: reduced_log(x-p, z, depth),
                -width/2, width/2, epsabs=0, epsrel=1e-9)[0]/width


assert close(window_average(100, 2, 1, 40), 2/(math.pi*(100**2-400)), 3e-3)


def point_kernel(y):
    return (1/math.sqrt(100**2+y*y+1)
            - 1/math.sqrt(100**2+y*y+9))/(4*math.pi)


finite_line = quad(point_kernel, -80, 80, epsabs=0, epsrel=1e-8)[0]
assert close(finite_line, reduced_far(100, 2, 1)*80/math.hypot(100, 80),
             3e-3)

# Boron moves in rare events, each a walk of exponential lifetime.
events = rng.poisson(0.5, 400000)
moves = np.sqrt(2*rng.gamma(events))*rng.normal(size=events.size)
assert close(np.mean(moves**2), 2*0.5, 0.04)
assert close(np.mean(moves == 0), math.exp(-0.5), 0.02)

# ---- Example: rough typical values for silicon near 800 C ----
temperature = 1073.0                 # K
dose = 1e14*1e-14                    # ions per nm^2
width, depth, marker = 50.0, 50.0, 100.0   # nm
line_dose = dose*width               # interstitials per nm
transport = 1e3*1e-7                 # D*C_equilibrium, 1/(nm s)
boron_D = 4e-17*1e14                 # nm^2/s
anneal, release_time = 600.0, 100.0  # s
interstitial_D = 1e-7*1e14           # nm^2/s
capture_length = 10.0                # nm
trap_density, trap_radius = 1e15*1e-21, 0.5   # nm^-3, nm
half_line = 5000.0                   # nm
migration = 5.0                      # nm
energy_difference = 1.4              # eV
scale = line_dose/transport          # s

print("Rough inputs, silicon with boron marker")
print(f"temperature = {temperature:.0f} K")
print(f"implant dose = {dose*1e14:.1e} cm^-2")
print(f"window width = {width:.0f} nm")
print(f"source depth = {depth:.0f} nm; marker depth = {marker:.0f} nm")
print(f"interstitials per length = {line_dose:.1f} nm^-1")
print(f"D times equilibrium conc. = {transport*1e7:.1e} cm^-1 s^-1")
print(f"equilibrium boron diffusivity = {boron_D:.1e} nm^2/s")
print(f"anneal = {anneal:.0f} s; release time = {release_time:.0f} s")
print(f"N/(D C*) = {scale:.3e} s")
print("Columns: x (nm), exposure/C* (s), far law (s), ratio,")
print("  local exponent, excess boron Dt (nm^2), rms spread (nm)")
for x in (100.0, 200.0, 500.0, 1000.0, 2000.0):
    exposure = scale*reduced_log(x, marker, depth)
    law = scale*reduced_far(x, marker, depth)
    exponent = math.log(reduced_log(x*1.001, marker, depth)
                        / reduced_log(x/1.001, marker, depth))
    exponent /= 2*math.log(1.001)
    boron = boron_D*exposure
    print(f"{x:.0f}  {exposure:.1f}  {law:.1f}  {exposure/law:.4f}  "
          f"{exponent:.3f}  {boron:.3f}  {math.sqrt(2*boron):.2f}")

x = 500.0
base = reduced_log(x, marker, depth)
boron = boron_D*scale*base
lower = 1/(1+(marker**2+depth**2)/x**2)
upper = 1/(1+(marker-depth)**2/x**2)
equal_x = math.sqrt(scale*depth*marker/(math.pi*anneal))
print(f"bounds on ratio at 500 nm = {lower:.4f} to {upper:.4f}")
print(f"equilibrium boron Dt in anneal = {boron_D*anneal:.2f} nm^2")
print(f"far-law distance of equal Dt = {equal_x:.0f} nm")

print("Neglected effects at 500 nm, rough inputs")
with_capture = reduced_capture(x, marker, depth, capture_length)/base
far_capture = (depth+capture_length)*(marker+capture_length)/(depth*marker)
print(f"surface capture length = {capture_length:.0f} nm")
print(f"exposure factor, finite capture = {with_capture:.3f}")
print(f"its far-field value = {far_capture:.3f}")
lam = 1/math.sqrt(4*math.pi*trap_radius*trap_density)
print(f"permanent trap density = {trap_density*1e21:.1e} cm^-3")
print(f"trap capture radius = {trap_radius:.1f} nm")
print(f"loss length, unsaturated traps = {lam:.0f} nm")
loss_factor = reduced_loss(x, marker, depth, lam)/base
print(f"exposure factor, unsaturated traps = {loss_factor:.3f}")
for place in (100.0, 500.0):
    factor = window_average(place, marker, depth, width)
    factor /= reduced_log(place, marker, depth)
    print(f"window-width factor at {place:.0f} nm = {factor:.4f}")
print(f"line half-length = {half_line/1000:.0f} um")
print(f"finite-line factor = {half_line/math.hypot(x, half_line):.4f}")
print(f"unreleased fraction = {math.exp(-anneal/release_time):.4f}")
print(f"interstitial diffusivity = {interstitial_D*1e-14:.1e} cm^2/s")
print(f"transit time x^2/4D = {x*x/(4*interstitial_D)*1e3:.2f} ms")
minimum_D = x*x/(4*anneal*-math.log(0.99))
print(f"D for 1% truncation at anneal end = {minimum_D*1e-14:.1e} cm^2/s")
k_eV = constants.k/constants.e
heat = math.exp(energy_difference/k_eV*(1/(temperature+10)-1/temperature))
print(f"activation-energy difference = {energy_difference:.1f} eV")
print(f"excess boron Dt factor for +10 K = {heat:.3f}")
count = boron/migration**2
print(f"boron migration length = {migration:.0f} nm")
print(f"mean excess migration events = {count:.3f}")
print(f"boron fraction with no excess event = {math.exp(-count):.3f}")
print(f"rms spread / marker depth = {math.sqrt(2*boron)/marker:.3f}")
print("Checks from the simulations")
print(f"fixed-depth exponent = {slope_depth:.4f}")
print(f"fixed-angle exponent = {slope_ray:.4f}")
print(f"exposure ratio, reversible traps = {reversible_ratio:.5f}")
print(f"exposure ratio, permanent traps = {permanent_ratio:.4f}")
print("OK")
```

Printed output:

```
Rough inputs, silicon with boron marker
temperature = 1073 K
implant dose = 1.0e+14 cm^-2
window width = 50 nm
source depth = 50 nm; marker depth = 100 nm
interstitials per length = 50.0 nm^-1
D times equilibrium conc. = 1.0e+03 cm^-1 s^-1
equilibrium boron diffusivity = 4.0e-03 nm^2/s
anneal = 600 s; release time = 100 s
N/(D C*) = 5.000e+05 s
Columns: x (nm), exposure/C* (s), far law (s), ratio,
  local exponent, excess boron Dt (nm^2), rms spread (nm)
100  38018.6  79577.5  0.4778  -1.030  152.074  17.44
200  15345.0  19894.4  0.7713  -1.562  61.380  11.08
500  3033.0  3183.1  0.9528  -1.907  12.132  4.93
1000  786.0  795.8  0.9877  -1.975  3.144  2.51
2000  198.3  198.9  0.9969  -1.994  0.793  1.26
bounds on ratio at 500 nm = 0.9524 to 0.9901
equilibrium boron Dt in anneal = 2.40 nm^2
far-law distance of equal Dt = 1152 nm
Neglected effects at 500 nm, rough inputs
surface capture length = 10 nm
exposure factor, finite capture = 1.304
its far-field value = 1.320
permanent trap density = 1.0e+15 cm^-3
trap capture radius = 0.5 nm
loss length, unsaturated traps = 399 nm
exposure factor, unsaturated traps = 0.490
window-width factor at 100 nm = 1.0130
window-width factor at 500 nm = 1.0022
line half-length = 5 um
finite-line factor = 0.9950
unreleased fraction = 0.0025
interstitial diffusivity = 1.0e-07 cm^2/s
transit time x^2/4D = 6.25 ms
D for 1% truncation at anneal end = 1.0e-10 cm^2/s
activation-energy difference = 1.4 eV
excess boron Dt factor for +10 K = 0.870
boron migration length = 5 nm
mean excess migration events = 0.485
boron fraction with no excess event = 0.616
rms spread / marker depth = 0.049
Checks from the simulations
fixed-depth exponent = -1.9995
fixed-angle exponent = -1.0000
exposure ratio, reversible traps = 1.00000
exposure ratio, permanent traps = 0.0354
OK
```
